\section*{Point-defect content of a dislocation loop under glide and climb}

\section*{Setting}

Ions implanted into a crystal leave displaced atoms and empty sites. On annealing, some of these gather into dislocation loops. The problem is to find how many point defects a given loop holds, and which motions of the loop can change that number.

A closed loop $C$ has a line sense, and $d\mathbf l$ points along it. Let $S$ be any smooth two-sided surface bounded by $C$, with unit normal $\mathbf n$ given by the right-hand rule. The Burgers vector $\mathbf b$ is the displacement of the material on the $+\mathbf n$ side of $S$ minus that on the $-\mathbf n$ side. It is the same everywhere on $S$, and until part (f) it is a lattice vector. The volume $\Omega$ is the volume per atom in an element and per formula unit in a compound. The stored number $N$ is the number of such units in the crystal with the loop minus the number in the perfect crystal from which it was made. Interstitials count as positive and vacancies as negative.

\section*{(a) The vector area}

\textit{Show that $\mathbf A=\int_S\mathbf n\,dS$ depends on $C$ alone, and write it as a line integral.}

\textbf{Solution.} Take a constant vector $\mathbf c$. Since $\nabla\times(\mathbf c\times\mathbf r)=2\mathbf c$, Stokes' theorem gives
\begin{equation}
\oint_C(\mathbf c\times\mathbf r)\cdot d\mathbf l=2\,\mathbf c\cdot\int_S\mathbf n\,dS .
\end{equation}
The integrand on the left is $\mathbf c\cdot(\mathbf r\times d\mathbf l)$ by cyclic exchange in the triple product. As $\mathbf c$ is arbitrary,
\begin{equation}
\mathbf A=\int_S\mathbf n\,dS=\frac12\oint_C\mathbf r\times d\mathbf l .
\label{eq:area}
\end{equation}
The right side does not refer to $S$. Nor does it depend on the origin: a shift by $\mathbf r_0$ adds $\tfrac12\mathbf r_0\times\oint d\mathbf l=0$. For a flat loop that does not cross itself, $|\mathbf A|$ is the enclosed area.

As a test, the line integral and the fluxes through two different curved surfaces were computed for one non-planar loop. All three give $\mathbf A\cdot\mathbf b/|\mathbf b|=244.904\ \mathrm{nm^2}$.

\section*{(b) The number of stored defects}

\textit{Make the loop by cutting the crystal along $S$ and shifting the two faces relative to each other by $\mathbf b$. Find $N$.}

\textbf{Solution.} Consider a patch $dS$ of the cut. Its $+$ face moves by $\mathbf b$ relative to its $-$ face, and the patch sweeps a slanted prism with base $dS$ and height $\mathbf b\cdot\mathbf n$. If $\mathbf b\cdot\mathbf n>0$, a gap opens and must be filled. If $\mathbf b\cdot\mathbf n<0$, material overlaps and must be removed. The net volume to be filled is
\begin{equation}
V=\int_S\mathbf b\cdot\mathbf n\,dS=\mathbf b\cdot\mathbf A ,
\end{equation}
because $\mathbf b$ is constant on $S$. As $\mathbf b$ is a lattice vector, perfect crystal fits the gap and joins both faces without a fault. This filling holds one unit per volume $\Omega$, so
\begin{equation}
N=\frac{\mathbf b\cdot\mathbf A}{\Omega},\qquad |N|=\frac{|\mathbf b\cdot\mathbf A|}{\Omega}.
\label{eq:N}
\end{equation}
The faces are then bonded and the holding forces released. The atoms relax elastically, but none is added or removed, so \eqref{eq:N} contains no elastic constants.

The sign does not depend on the line sense. Reversing it turns $\mathbf n$ around, which reverses $\mathbf A$; it also exchanges the $+$ and $-$ sides, which reverses $\mathbf b$. A loop whose Burgers vector lies in its own plane has $\mathbf b\cdot\mathbf A=0$. It is a pure shear loop and stores nothing, whatever its size.

Equation \eqref{eq:N} divides a continuous volume by $\Omega$, while atoms come in whole numbers. Part (c) shows what this means.

\section*{(c) The same number from rows of atoms}

\textit{Divide the crystal into atomic rows parallel to $\mathbf b$. Find how many extra units each row holds, and sum over the rows.}

\textbf{Solution.} Follow a row in the direction of $\mathbf b$, and let it cross $S$ from the $-$ to the $+$ side a net $w$ times. In a large crystal the displacement due to the loop vanishes at both far ends of the row. The jumps at $S$ contribute $w\mathbf b$, so the continuous part of the displacement must change by $-w\mathbf b$ along the row. The original atoms are thus squeezed together by a total length $w|\mathbf b|$, and the space set free is filled with $w$ extra periods of length $|\mathbf b|$.

This was tested by integrating the gradient of the multivalued part of the displacement (the part proportional to the solid angle of the loop) along two rows near the non-planar loop. The change has magnitude $1.00000$ periods for a threading row and $0.00000$ for a row outside.

Let a period hold $m$ units, the same in every row, and let $\sigma$ be the number of rows per area normal to $\mathbf b$. In a compound a row may hold one species only, as along [110] in 3C-SiC. One then counts the atoms of a species that occurs once per formula unit, and $m$, $w$ and $\sigma$ refer to its rows alone. The density of the crystal requires $\sigma m/|\mathbf b|=1/\Omega$. Replacing the sum over rows by an integral over the plane normal to $\mathbf b$ gives
\begin{equation}
N=\sum_{\rm rows}m\,w\;\simeq\; m\sigma\int w\,d^2x=\frac{|\mathbf b|}{\Omega}\int w\,d^2x .
\end{equation}
A patch of $S$ has the signed projected area $\mathbf n\cdot\mathbf b\,dS/|\mathbf b|$ on this plane, and $w$ counts the patches lying over a point, with sign. Therefore $\int w\,d^2x=\mathbf A\cdot\mathbf b/|\mathbf b|$, and \eqref{eq:N} follows again.

The step from sum to integral is an equality once the sum is averaged over all positions of the lattice relative to the loop, since each row then visits every point of its cell with equal weight. For one given position, the count can differ from \eqref{eq:N}, according to which rows near the line fall inside. In a compound the counts of two species can also differ slightly from each other. Formula \eqref{eq:N} is therefore the mean count for a given geometrical line.

\section*{(d) What a small motion does}

\textit{Displace the line by a small $\delta\mathbf r$ that may vary along it. Find $\delta N$, and evaluate it for glide.}

\textbf{Solution.} From \eqref{eq:area}, to first order,
\begin{equation}
\delta\mathbf A=\frac12\oint\left(\delta\mathbf r\times d\mathbf r+\mathbf r\times d\,\delta\mathbf r\right).
\end{equation}
The total differential $d(\mathbf r\times\delta\mathbf r)=d\mathbf r\times\delta\mathbf r+\mathbf r\times d\,\delta\mathbf r$ integrates to zero around a closed line. Hence $\oint\mathbf r\times d\,\delta\mathbf r=-\oint d\mathbf r\times\delta\mathbf r=\oint\delta\mathbf r\times d\mathbf r$. The two terms are equal, and
\begin{equation}
\delta N=\frac1\Omega\oint\mathbf b\cdot(\delta\mathbf r\times d\mathbf l)=\frac1\Omega\oint\delta\mathbf r\cdot(d\mathbf l\times\mathbf b).
\label{eq:dN}
\end{equation}

In glide, each line element moves within the plane that contains $\mathbf b$ and $d\mathbf l$. This plane is normal to $d\mathbf l\times\mathbf b$, so the integrand vanishes element by element. For a screw element $d\mathbf l\times\mathbf b=0$, and it contributes nothing in whatever direction it moves. Thus $\delta N=0$ at every instant of the glide, and $N$ keeps its value over any finite glide. The loop may tilt, bend or stretch meanwhile. The argument assumes that the loop stays closed with one Burgers vector, so it does not cover reactions with other dislocations.

When the non-planar loop was moved by a non-rigid glide, $|\mathbf A|$ changed by 22\% of its initial value, while $\mathbf b\cdot\mathbf A$ changed by a relative $-9\times10^{-16}$, which is rounding error.

Motion out of the glide plane is climb, and \eqref{eq:dN} then counts the defects exchanged with the crystal. For a circular loop of radius $R$ with $\mathbf b$ normal to its plane, outward growth by $dR$ gives
\begin{equation}
dN=\pm\frac{2\pi R\,|\mathbf b|}{\Omega}\,dR ,
\label{eq:climb}
\end{equation}
with the upper sign for an interstitial loop. This is the differential of $\pm\pi R^2|\mathbf b|/\Omega$, as it must be. For a non-uniform climb of the non-planar loop, the line integral in \eqref{eq:dN} and a direct difference of vector areas both give a rate of $548.42\ \mathrm{nm^2}$ per unit time for $\mathbf b\cdot\mathbf A/|\mathbf b|$.

\section*{(e) Prismatic glide over a finite distance}

\textit{Let each point of the loop slide along $\mathbf b$ by its own finite distance $u$. Show directly what happens to $\mathbf b\cdot\mathbf A$ and to the threaded rows. Can glide remove the loop?}

\textbf{Solution.} With $\hat{\mathbf b}=\mathbf b/|\mathbf b|$ the new line is $\mathbf r'=\mathbf r+u\hat{\mathbf b}$, and
\begin{equation}
\mathbf r'\times d\mathbf r'=\mathbf r\times d\mathbf r+(\mathbf r\times\hat{\mathbf b})\,du+u\,\hat{\mathbf b}\times d\mathbf r ,
\end{equation}
where the term with $\hat{\mathbf b}\times\hat{\mathbf b}$ has dropped out. The last two terms are normal to $\mathbf b$. Hence $\mathbf b\cdot\mathbf A'=\mathbf b\cdot\mathbf A$, however large $u$ is.

In terms of rows, sliding along $\mathbf b$ leaves the projection of the loop along $\mathbf b$ unchanged. The same rows are threaded before and after, so the whole-number count of part (c) is conserved too, and not just its mean.

The components of $\mathbf A$ normal to $\mathbf b$ are free to change. Since $|\mathbf b\cdot\mathbf A|\le|\mathbf b||\mathbf A|$, the vector area obeys $|\mathbf A|\ge|N|\Omega/|\mathbf b|$. For a flat loop the equality holds when its plane is normal to $\mathbf b$. A loop that has vanished has $\mathbf A=0$, so a loop with $N\ne0$ cannot shrink away by glide inside the crystal. It has to climb, react, or reach a surface. Conservation does not forbid a shear loop, with $N=0$, to collapse by glide.

\section*{(f) An interstitial loop in 3C-SiC}

\textit{A circular Frank loop of radius $10$ nm lies on (111) in implanted 3C-SiC, with the lattice constant set to $a=0.436$ nm for this example and $\mathbf b_F=\frac a3[111]$. Suppose that it turns into a perfect loop with $\mathbf b=\frac a2[110]$ and then glides until its plane is normal to $\mathbf b$. Find $N$ at each stage.}

\textbf{Solution.} The cubic cell holds four Si-C pairs, so $\Omega=a^3/4=0.02072\ \mathrm{nm^3}$ and $N$ counts pairs.

The vector $\mathbf b_F$ is not a lattice vector, and the loop contains a stacking fault. Formula \eqref{eq:N} still holds, because the inserted material is one complete Si-C bilayer. Such a bilayer has one pair per area $\sqrt3a^2/4$, and $|\mathbf b_F|/\Omega=(a/\sqrt3)(4/a^3)=4/(\sqrt3a^2)$ is the same density.

On unfaulting, the Burgers vector changes by
\begin{equation}
\mathbf b-\mathbf b_F=\frac a2[110]-\frac a3[111]=\frac a6[11\bar2].
\end{equation}
This vector lies in (111), as $1+1-2=0$. Its product with $\mathbf A$ vanishes, so unfaulting keeps $N$. With $|\mathbf b|=0.3083$ nm, area $314.16\ \mathrm{nm^2}$ and $\cos\theta=0.8165$ between $\mathbf b$ and the loop normal,
\begin{equation}
|N|=\frac{0.3083\times314.16\times0.8165}{0.02072}=\frac{79.08}{0.02072}\approx3817\ \text{pairs}.
\end{equation}
Leaving out the cosine would give $4674$, so the scalar product matters.

After the glide the loop is an ellipse of area $314.16\times0.8165=256.5\ \mathrm{nm^2}$, with $\mathbf b$ along its normal. Then $0.3083\times256.5/0.02072\approx3817$ again: the area has fallen by 18\% and no pair has been lost.

An explicit count tests this. The lattice sites inside the volume swept by the cut were counted for 200 random lattice positions. The mean numbers of Si sites are $3817.1$ for the Frank loop and $3816.7$ for the perfect loop, with standard errors of at most $0.35$; the formula gives $3816.6$. The count for the perfect loop scatters by about 5 sites from one position to another, yet in none of the 200 positions did glide change it, for Si or for C.

The unfaulting and the glide to this final orientation are imposed here to follow the count; they are not predicted. With the rough elastic constants of part (g), the perfect loop has several hundred eV more line energy than the Frank loop. Removing the fault would have to release roughly $0.2$ to $0.5\ \mathrm{J/m^2}$ to pay for this, depending on the treatment of the core and on whether the perfect loop has already glided, which lowers its energy. Stacking faults in 3C-SiC cost far less, so a loop of this size is expected to stay faulted unless stress or another dislocation drives the change.

\section*{(g) How far conservation holds in an anneal}

\textit{Estimate how fast the glided loop loses pairs by climb at $1873$ K, and compare the other errors in $N$.}

\textbf{Solution.} Replace the ellipse by a circle of equal area, $R=9.04$ nm, and write $b=|\mathbf b|$. Isotropic elasticity, taken here as an input and cut off at the core in a simple way, gives the energy of a flat loop with $\mathbf b$ along its normal as
\begin{equation}
E=\frac{\mu b^2}{8\pi(1-\nu)}\oint\!\!\oint\frac{d\mathbf l\cdot d\mathbf l'}{\sqrt{|\mathbf r-\mathbf r'|^2+b^2}},
\end{equation}
with shear modulus $\mu$, Poisson ratio $\nu$ and core radius $b$. On a circle the double integral is $2\pi R^2\int_0^{2\pi}\cos\varphi\,d\varphi/D$, with $D^2=4R^2\sin^2(\varphi/2)+b^2$. For $b\ll R$, split the integral of $1/D$ at a small angle $\varphi_0\gg b/R$:
\begin{equation}
\int_0^{2\pi}\frac{d\varphi}{D}\simeq\frac2R\left[\ln\frac{2R\varphi_0}{b}+\ln\frac4{\varphi_0}\right]=\frac2R\,L,\qquad L=\ln\frac{8R}{b}.
\label{eq:ring}
\end{equation}
With $\cos\varphi=1-2\sin^2(\varphi/2)$, the remaining part is $-\frac1R\int_0^{2\pi}\sin(\varphi/2)\,d\varphi=-4/R$. So
\begin{equation}
E=\frac{\mu b^2R}{2(1-\nu)}(L-2),\qquad \frac{dE}{dR}=\frac{\mu b^2}{2(1-\nu)}(L-1),
\end{equation}
since $R\,dL/dR=1$. Dividing by $dN/dR$ from \eqref{eq:climb} gives the energy released per lost pair,
\begin{equation}
g=\frac{\mu b\,\Omega}{4\pi(1-\nu)R}(L-1).
\end{equation}
With the rough values $\mu=190$ GPa and $\nu=0.2$, and $L=5.46$, this is $g=0.37$ eV, against $k_BT=0.161$ eV. The logarithm is fixed by elasticity, but the constant beside it depends on the cut-off. Taking the stress at a distance $b$ from the cut, or the non-singular theory with core width $b$, gives $L-1$ in place of $L-2$ in $E$, and so $g\approx0.46$ eV. The value $0.37$ eV lies at the low end of the usual choices.

Emitted defects diffuse away with diffusivity $D_d$. If $Q$ leave per second, the steady excess concentration at the core is $Q/(4\pi D_d)$ times the mean inverse distance to the ring, which is $L/(\pi R)$ by \eqref{eq:ring}. Si and C must leave in equal numbers, so the slower species limits the rate, and $D_d$ and $c_{\rm eq}$ refer to it. The faster species is assumed to need only a small excess and to stay near its equilibrium concentration. In local equilibrium with the loop, the whole of $g$ then raises the chemical potential of the slower species, whose concentration at the core is $c_{\rm eq}e^{g/k_BT}$; far away it is taken as $c_{\rm eq}$. Writing $D_dc_{\rm eq}=D_s/\Omega$, with $D_s$ the self-diffusion coefficient of the slower species, assumed to be carried by interstitials,
\begin{equation}
Q=\frac{4\pi^2RD_s}{\Omega L}\left(e^{g/k_BT}-1\right).
\end{equation}
For an assumed $D_s=10^{-18}\ \mathrm{cm^2/s}$, the prefactor is about $0.32\ \mathrm{s^{-1}}$ and the bracket about 9, so $Q\approx3$ pairs per second. One per cent of the pairs is then lost in a time of order 10 s. To glide 50 nm within that time, the loop must move at several nm/s or faster. The time scales as $1/D_s$ and shares its uncertainty, which is large. Published fits for SiC, extrapolated to this temperature, range from a few $10^{-18}\ \mathrm{cm^2/s}$ in older tracer work down to about $10^{-20}\ \mathrm{cm^2/s}$ in isotope-layer work on 4H. At the low end the time is of order $10^3$ s. The rate also depends exponentially on $g$: other usual choices of the core term give $g$ up to about 0.57 eV and raise the rate by a factor of up to about 3.7. If vacancies carry the self-diffusion instead, the loop shrinks by absorbing them, the bracket becomes $1-e^{-g/k_BT}\approx0.9$, and the loss is about ten times slower. The bracket of 9 for interstitials also requires that the product of diffusivity and equilibrium concentration be about a hundred times larger for the faster species, or more. If the two products were equal, the species would share $g$ equally, and the bracket would be only $e^{g/2k_BT}-1\approx2.2$. The isotope-layer work finds Si and C self-diffusion of similar size, so this case cannot be excluded.

Two further errors concern the evaluation of $N$. Shifting the line outward by $b/2$, a measure of the core width, changes $N$ by about 130 pairs, or between 3 and 4\%. Combining an area taken at 1873 K with a lattice constant taken at 300 K changes $N\propto|\mathbf A|/a^2$ by 1.6\%, for a rough expansion coefficient of $5\times10^{-6}\ \mathrm{K^{-1}}$.

For comparison with real implanted layers, a rough loop density of $3\times10^{10}\ \mathrm{cm^{-2}}$ would store $1.1\times10^{14}$ pairs per $\mathrm{cm^2}$, or $0.11$ per ion at a dose of $10^{15}\ \mathrm{cm^{-2}}$. This ratio is only a scale, because an ion need not release a complete Si-C pair. In a hexagonal polytype such as 4H, \eqref{eq:N} applies with that crystal's $\mathbf b$ and $\Omega$, but the unfaulting and glide assumed here need not occur. Of the effects estimated here, climb can become the largest in a long anneal. At the rate found above, held constant, ten minutes would cost an isolated loop roughly half of its pairs, with the uncertainties already named; with $D_s$ near $10^{-20}\ \mathrm{cm^2/s}$ the loss would stay below one per cent, smaller than the core-width error. Neighbouring loops also emit defects, which slows the loss and can turn it into growth. At the loop density just quoted this is not a small correction: if the nearest sink, such as the surface, is 50 nm or more away, the excess concentration due to the neighbours would be comparable to that at the core or larger. Conservation therefore describes the glide itself, and an anneal as a whole only if climb is negligible over its duration. The computed values are collected in the numerical output.

\section*{Table of computed values}
\begin{verbatim}
GENERAL TESTS
b.A/|b| of non-planar loop, line integral: 244.904452 nm2
same, flux through surface 1: 244.904452 nm2
same, flux through surface 2: 244.904452 nm2
periods on a threading row: 1.00000
periods on an outside row: 0.00000
non-rigid glide, relative change of b.A: -8.9e-16
non-rigid glide, relative change of |A|: 0.2223
climb rate of b.A/|b|, difference: 548.4240 nm2 per unit time
climb rate of b.A/|b|, integral: 548.4240 nm2 per unit time
LOOP IN 3C-SiC
lattice constant (rough): 0.436 nm
loop radius on (111): 10.0 nm
volume per Si-C pair: 0.020720 nm3
|b| of Frank loop: 0.2517 nm
|b| of perfect loop: 0.3083 nm
cosine of angle between b and (111) normal: 0.8165
area before glide: 314.16 nm2
area after glide: 256.51 nm2
stored volume |b.A|: 79.082 nm3
N of Frank loop: 3816.6 pairs
N of perfect loop before glide: 3816.6 pairs
N of perfect loop after glide: 3816.6 pairs
wrong value |b||A|/Omega before glide: 4674.4 pairs
lattice positions averaged: 200
mean count, Frank: Si 3817.07, C 3816.65 sites
mean count, perfect: Si 3816.67, C 3816.43 sites
mean count, glided: Si 3816.67, C 3816.43 sites
standard error of Si means, largest: 0.35 sites
spread of Si count, perfect loop: 4.97 sites
largest count change in glide: 0 sites
loop density (rough): 3.0e+10 cm^-2
stored pairs per area: 1.145e+14 cm^-2
implanted dose (rough): 1.0e+15 cm^-2
stored pairs per implanted ion: 0.114
NEGLECTED EFFECTS
equal-area radius after glide: 9.036 nm
line shifted by |b|/2 changes N by: 131 pairs
same, relative to N: 3.44 %
anneal and room temperature: 1873, 300 K
linear thermal expansion (rough): 5.0e-06 1/K
error from mixed temperatures: 1.58 %
shear modulus (rough): 190 GPa
Poisson ratio (rough): 0.20
self-diffusion, slower species (rough): 1.0e-18 cm2/s
line energy released per lost pair: 0.372 eV
thermal energy kT: 0.1614 eV
estimated loss by climb: 2.84 pairs/s
time to lose 1% of pairs: 13.4 s
glide distance: 50 nm
lowest glide speed for 1% conservation: 3.72 nm/s
\end{verbatim}
